\section*{Alpha and beta string factorisation of the CI sigma vector}

Configuration interaction (CI) expands a many-electron state in Slater determinants. The Hamiltonian then becomes a matrix $\mathbf H$ acting on the vector $\mathbf c$ of expansion coefficients, and the product $\boldsymbol\sigma=\mathbf H\mathbf c$ is called the sigma vector. For real coefficients it supplies the energy expectation value $E=\mathbf c^{T}\boldsymbol\sigma/\mathbf c^{T}\mathbf c$ and the residual $\boldsymbol\sigma-E\mathbf c$, which vanishes when $\mathbf c$ is an eigenvector. We derive a formula that gives $\boldsymbol\sigma$ without forming $\mathbf H$, by treating the spin-up and spin-down electrons as two separate indices of the coefficient array. We then count its arithmetic and storage and evaluate the counts for the nitrogen molecule.

\subsection*{Premises and conventions}

\textbf{Premise 1: orbitals.} There are $n$ real, orthonormal spatial orbitals $\phi_1,\dots,\phi_n$, called active orbitals. The same set serves for spin up ($\alpha$) and spin down ($\beta$). The indices $p,q,r,s$ run from 1 to $n$, and $\mu,\nu$ take the values $\alpha,\beta$. The operator $a^\dagger_{p\mu}$ creates an electron of spin $\mu$ in orbital $p$, and $a_{p\mu}$ removes it. With $\{X,Y\}=XY+YX$, these operators obey
\begin{equation}
\{a_{p\mu},a^\dagger_{q\nu}\}=\delta_{pq}\delta_{\mu\nu},\qquad
\{a_{p\mu},a_{q\nu}\}=\{a^\dagger_{p\mu},a^\dagger_{q\nu}\}=0 .
\label{eq:car}
\end{equation}
In a product of creation operators alone, exchanging two of them therefore changes the sign, and the product is zero if the same one occurs twice. The normalised state $|0\rangle$ has no active electrons, so $a_{p\mu}|0\rangle=0$.

\textbf{Premise 2: Hamiltonian.} The nuclei are fixed and the Hamiltonian does not depend on spin. Every orbital outside the active set is either doubly occupied in all determinants (inactive) or empty in all of them. The nuclear repulsion and the energy of the inactive electrons form a constant, which we take as the zero of energy. The active electrons are described by
\begin{equation}
\hat H=\sum_{pq}h_{pq}\sum_{\mu}a^\dagger_{p\mu}a_{q\mu}
+\frac12\sum_{pqrs}(pq|rs)\sum_{\mu\nu}a^\dagger_{p\mu}a^\dagger_{r\nu}a_{s\nu}a_{q\mu}.
\label{eq:ham}
\end{equation}
The real symmetric matrix $h_{pq}$ contains the kinetic energy, the attraction to the nuclei, and the Coulomb and exchange field of the inactive electrons. The two-electron integrals are written in chemists' notation and SI units:
\begin{equation}
(pq|rs)=\iint\phi_p(\mathbf r_1)\phi_q(\mathbf r_1)\,
\frac{e^2}{4\pi\varepsilon_0|\mathbf r_1-\mathbf r_2|}\,
\phi_r(\mathbf r_2)\phi_s(\mathbf r_2)\,d^3r_1\,d^3r_2 .
\label{eq:eri}
\end{equation}
Exchanging the two integration variables gives $(pq|rs)=(rs|pq)$. Because the orbitals are real, $(pq|rs)=(qp|rs)=(pq|sr)$ as well.

\textbf{Premise 3: complete space.} The expansion contains every determinant with $N_\alpha$ spin-up and $N_\beta$ spin-down electrons in the active orbitals. This is a complete active space, written CAS($N_\alpha+N_\beta$, $n$), at spin projection $(N_\alpha-N_\beta)/2$. Each term of Eq.~\eqref{eq:ham} creates an electron of the same spin for each one that it removes, so $\hat H$ maps this space into itself.

\subsection*{Step 1: write the Hamiltonian with replacement operators}

Define the operators that move an electron from orbital $q$ to orbital $p$ without changing its spin, and their sum over spin:
\begin{equation}
E^\mu_{pq}=a^\dagger_{p\mu}a_{q\mu},\qquad
E_{pq}=E^\alpha_{pq}+E^\beta_{pq}.
\label{eq:gen}
\end{equation}
The one-electron part of Eq.~\eqref{eq:ham} is then $\sum_{pq}h_{pq}E_{pq}$. In the two-electron part we move $a_{q\mu}$ two places to the left. Passing $a_{s\nu}$ changes the sign. To pass $a^\dagger_{r\nu}$ we use $a^\dagger_{r\nu}a_{q\mu}=\delta_{qr}\delta_{\mu\nu}-a_{q\mu}a^\dagger_{r\nu}$ from Eq.~\eqref{eq:car}. Thus
\begin{equation}
a^\dagger_{p\mu}a^\dagger_{r\nu}a_{s\nu}a_{q\mu}
=-a^\dagger_{p\mu}a^\dagger_{r\nu}a_{q\mu}a_{s\nu}
=E^\mu_{pq}E^\nu_{rs}-\delta_{\mu\nu}\delta_{qr}E^\mu_{ps}.
\label{eq:reorder}
\end{equation}
Summed over both spins, the right side becomes $E_{pq}E_{rs}-\delta_{qr}E_{ps}$. The last term contributes $-\frac12\sum_{pqs}(pq|qs)E_{ps}$ to the Hamiltonian. It contains a single replacement operator, so after renaming the summation indices we can merge it with the one-electron part:
\begin{equation}
\hat H=\sum_{pq}k_{pq}E_{pq}+\frac12\sum_{pqrs}(pq|rs)E_{pq}E_{rs},
\qquad
k_{pq}=h_{pq}-\frac12\sum_r(pr|rq).
\label{eq:hamE}
\end{equation}
The symmetries of the integrals make $k_{pq}$ symmetric.

\subsection*{Step 2: separate the two spins}

The four-operator product on the left of Eq.~\eqref{eq:reorder} is unchanged when the labels $(p,q,\mu)$ and $(r,s,\nu)$ are interchanged, since this exchanges two creation operators and two annihilation operators and so changes the sign twice. Writing Eq.~\eqref{eq:reorder} for both orders and subtracting gives the commutator $[X,Y]=XY-YX$ of two replacement operators:
\begin{equation}
[E^\mu_{pq},E^\nu_{rs}]
=\delta_{\mu\nu}\left(\delta_{qr}E^\mu_{ps}-\delta_{ps}E^\mu_{rq}\right).
\label{eq:comm}
\end{equation}
For $\mu=\nu$ this is the commutation relation of the generators of the unitary group $U(n)$, and summing over both spins shows that the $E_{pq}$ obey it too. For $\mu\neq\nu$ it says that every alpha replacement commutes with every beta replacement.

Now expand the product in Eq.~\eqref{eq:hamE}:
\begin{equation}
E_{pq}E_{rs}=E^\alpha_{pq}E^\alpha_{rs}+E^\beta_{pq}E^\beta_{rs}
+E^\alpha_{pq}E^\beta_{rs}+E^\beta_{pq}E^\alpha_{rs}.
\label{eq:expand}
\end{equation}
The two cross terms contribute equally to the Hamiltonian. To see this, commute the factors of the last term, interchange the index pairs $pq$ and $rs$, and use $(rs|pq)=(pq|rs)$:
\begin{equation}
\sum_{pqrs}(pq|rs)E^\beta_{pq}E^\alpha_{rs}
=\sum_{pqrs}(rs|pq)E^\alpha_{pq}E^\beta_{rs}
=\sum_{pqrs}(pq|rs)E^\alpha_{pq}E^\beta_{rs}.
\label{eq:cross}
\end{equation}
Their sum cancels the factor $\frac12$, and the Hamiltonian splits into three parts:
\begin{equation}
\hat H=\hat H^\alpha+\hat H^\beta+\sum_{pqrs}(pq|rs)E^\alpha_{pq}E^\beta_{rs},
\label{eq:split}
\end{equation}
\begin{equation}
\hat H^\mu=\sum_{pq}k_{pq}E^\mu_{pq}+\frac12\sum_{pqrs}(pq|rs)E^\mu_{pq}E^\mu_{rs}.
\label{eq:hmu}
\end{equation}
We call $\hat H^\alpha$ and $\hat H^\beta$ the same-spin terms and the remaining sum the mixed term.

\subsection*{Step 3: label each determinant by two strings}

A string $I=\{i_1<i_2<\dots<i_{N_\mu}\}$ is the ordered list of orbitals occupied by the electrons of one spin. Its creation operator is
\begin{equation}
\hat X_\mu(I)=a^\dagger_{i_1\mu}a^\dagger_{i_2\mu}\cdots a^\dagger_{i_{N_\mu}\mu}.
\label{eq:string}
\end{equation}
We fix the sign of each determinant by putting the alpha string to the left of the beta string:
\begin{equation}
|I_\alpha I_\beta\rangle=\hat X_\alpha(I_\alpha)\,\hat X_\beta(I_\beta)\,|0\rangle .
\label{eq:det}
\end{equation}
These states are orthonormal by Eq.~\eqref{eq:car}. By Premise 3 every alpha string is paired with every beta string, so the numbers of strings and of determinants are
\begin{equation}
M_\mu=\binom{n}{N_\mu},\qquad N_{\mathrm{det}}=M_\alpha M_\beta .
\label{eq:dim}
\end{equation}
The coefficients therefore fill a rectangular $M_\alpha\times M_\beta$ matrix $C$, and the sigma vector fills a matrix $\sigma$ of the same shape:
\begin{equation}
|\Psi\rangle=\sum_{J_\alpha J_\beta}C(J_\alpha,J_\beta)\,|J_\alpha J_\beta\rangle,
\qquad
\sigma(I_\alpha,I_\beta)=\langle I_\alpha I_\beta|\hat H|\Psi\rangle .
\label{eq:psi}
\end{equation}

To turn a string into a row or column number, we order strings by the highest orbital in which they differ, placing the string that contains this orbital later. A string that precedes $I$ agrees with $I$ above some position $l$ and has its first $l$ orbitals all below $i_l$. There are $\binom{i_l-1}{l}$ ways to choose these orbitals. Adding over $l$ gives the address
\begin{equation}
\operatorname{addr}(I)=1+\sum_{l=1}^{N_\mu}\binom{i_l-1}{l},
\label{eq:addr}
\end{equation}
where a binomial coefficient is zero if its lower entry exceeds its upper entry. The addresses run from 1 to $M_\mu$.

\subsection*{Step 4: apply a replacement to a determinant}

Moving $a^\dagger_{r\nu}$ through $a^\dagger_{p\mu}a_{q\mu}$ with Eq.~\eqref{eq:car} gives
\begin{equation}
[E^\mu_{pq},a^\dagger_{r\nu}]=\delta_{\mu\nu}\delta_{qr}\,a^\dagger_{p\mu}.
\label{eq:one}
\end{equation}
A replacement operator of one spin thus commutes with a whole string of the other spin. For a string $J$ of its own spin we use the product rule $[E,XY]=[E,X]Y+X[E,Y]$. Together with Eq.~\eqref{eq:one}, it shows that the commutator replaces the factor $a^\dagger_{q\mu}$, where it stands, by $a^\dagger_{p\mu}$.

There are four cases. If $q$ is absent from $J$, the result is zero. If $q$ is present and $p=q$, the string is reproduced. If $q$ is present and $p$ is another occupied orbital, the product contains $a^\dagger_{p\mu}$ twice and vanishes. If $q$ is present and $p$ is empty, a new string arises. To restore ascending order, $a^\dagger_{p\mu}$ must then pass each occupied orbital that lies strictly between $p$ and $q$, with one sign change for each. Calling their number $t_J(p,q)$, we have for the alpha strings
\begin{equation}
[E^\alpha_{pq},\hat X_\alpha(J)]=\sum_I\hat X_\alpha(I)\,A^{pq}(I,J),
\label{eq:stringcomm}
\end{equation}
\begin{equation}
A^{pq}(I,J)=
\begin{cases}
1, & p=q\in J,\ I=J,\\
(-1)^{t_J(p,q)}, & q\in J,\ p\notin J,\ I=(J\setminus\{q\})\cup\{p\},\\
0, & \text{otherwise}.
\end{cases}
\label{eq:rule}
\end{equation}
The same rule applied to the beta strings defines matrices $B^{rs}$. Since $E^\mu_{pq}|0\rangle=0$, letting Eq.~\eqref{eq:stringcomm} act on $|0\rangle$ identifies these numbers as matrix elements between the single-spin states $|I_\mu\rangle=\hat X_\mu(I_\mu)|0\rangle$:
\begin{equation}
A^{pq}(I_\alpha,J_\alpha)=\langle I_\alpha|E^\alpha_{pq}|J_\alpha\rangle,\qquad
B^{rs}(I_\beta,J_\beta)=\langle I_\beta|E^\beta_{rs}|J_\beta\rangle .
\label{eq:AB}
\end{equation}

Now apply a replacement operator to the full determinant of Eq.~\eqref{eq:det} and move it to the right until it annihilates $|0\rangle$. It leaves behind its commutator with the string of its own spin and passes the other string unchanged:
\begin{equation}
\begin{aligned}
E^\alpha_{pq}|J_\alpha J_\beta\rangle&=\sum_{I_\alpha}A^{pq}(I_\alpha,J_\alpha)\,|I_\alpha J_\beta\rangle,\\
E^\beta_{rs}|J_\alpha J_\beta\rangle&=\sum_{I_\beta}B^{rs}(I_\beta,J_\beta)\,|J_\alpha I_\beta\rangle .
\end{aligned}
\label{eq:action}
\end{equation}
No sign depending on $N_\alpha$ appears in the second line. Each of the two fermion operators in $E^\beta_{rs}$ produces a factor $(-1)^{N_\alpha}$ on passing the alpha string, and the two factors cancel.

\subsection*{Step 5: assemble the sigma vector}

Insert Eq.~\eqref{eq:action} into the expansion of $|\Psi\rangle$ and collect the coefficient of $|I_\alpha I_\beta\rangle$. An alpha replacement gives $\sum_{J_\alpha}A^{pq}(I_\alpha,J_\alpha)C(J_\alpha,I_\beta)$, which is a matrix product acting on the row index of $C$. A beta replacement gives $\sum_{J_\beta}C(I_\alpha,J_\beta)B^{rs}(I_\beta,J_\beta)$. Here the sum runs over the second index of $B^{rs}$, so the transpose appears:
\begin{equation}
E^\alpha_{pq}:\ C\mapsto A^{pq}C,\qquad
E^\beta_{rs}:\ C\mapsto C\,(B^{rs})^T .
\label{eq:maps}
\end{equation}
By Premise 3 the state produced by one replacement lies in the same space, so these rules can be applied twice in succession:
\begin{equation}
\begin{aligned}
E^\alpha_{pq}E^\alpha_{rs}:&\quad C\mapsto A^{pq}A^{rs}C,\\
E^\beta_{pq}E^\beta_{rs}:&\quad C\mapsto C\,(B^{rs})^T(B^{pq})^T=C\,(B^{pq}B^{rs})^T,\\
E^\alpha_{pq}E^\beta_{rs}:&\quad C\mapsto A^{pq}\,C\,(B^{rs})^T .
\end{aligned}
\label{eq:maps2}
\end{equation}
The same-spin operators of Eq.~\eqref{eq:hmu} are therefore represented by the string-space matrices
\begin{equation}
\begin{aligned}
H^\alpha&=\sum_{pq}k_{pq}A^{pq}+\frac12\sum_{pqrs}(pq|rs)A^{pq}A^{rs},\\
H^\beta&=\sum_{pq}k_{pq}B^{pq}+\frac12\sum_{pqrs}(pq|rs)B^{pq}B^{rs}.
\end{aligned}
\label{eq:HaHb}
\end{equation}
Adding the three parts of Eq.~\eqref{eq:split} gives the result:
\begin{equation}
\boxed{\;\sigma=H^\alpha C+C\,(H^\beta)^T+\sigma^{\alpha\beta},\qquad
\sigma^{\alpha\beta}=\sum_{pqrs}(pq|rs)\,A^{pq}\,C\,(B^{rs})^T\;}
\label{eq:sigma}
\end{equation}
Written element by element, the mixed term is
\begin{equation}
\sigma^{\alpha\beta}(I_\alpha,I_\beta)=\sum_{pqrs}\sum_{J_\alpha J_\beta}(pq|rs)\,
\langle I_\alpha|E^\alpha_{pq}|J_\alpha\rangle
\langle I_\beta|E^\beta_{rs}|J_\beta\rangle\,C(J_\alpha,J_\beta).
\label{eq:mixed}
\end{equation}
Equation~\eqref{eq:sigma} holds under Premises 1 to 3 for any $N_\alpha$ and $N_\beta$. Each matrix that multiplies $C$ in it has the dimension of a string space, $M_\alpha$ or $M_\beta$, in place of $N_{\mathrm{det}}$.

\subsection*{Step 6: count the operations}

We count as one update the addition of one product to a running sum. Sign changes and address look-ups are not counted, and no integral is treated as zero.

\textbf{String tables.} By Eq.~\eqref{eq:rule}, row $I$ of $A^{pq}$ has one nonzero element if $p$ is occupied in $I$ and $q$ is either equal to $p$ or empty in $I$, and it has none otherwise. For each string we list these elements in a table $T_\mu(I)$. An entry $(J,p,q,\epsilon)$ holds the address of the source string, the two orbitals and the sign $\epsilon=\pm1$. There are $N_\mu$ choices of $p$ and $n-N_\mu+1$ choices of $q$, so the number of entries per string is
\begin{equation}
L_\mu=N_\mu(n-N_\mu+1)=m_\mu+N_\mu,\qquad m_\mu=N_\mu(n-N_\mu).
\label{eq:L}
\end{equation}
Of these, $m_\mu$ move an electron to another orbital and $N_\mu$ are diagonal.

\textbf{Mixed term.} With the tables, Eq.~\eqref{eq:mixed} becomes a double loop for each element of $\sigma$:
\begin{equation}
\sigma^{\alpha\beta}(I_\alpha,I_\beta)=
\sum_{(J_\alpha,p,q,\epsilon)\in T_\alpha(I_\alpha)}\;
\sum_{(J_\beta,r,s,\epsilon')\in T_\beta(I_\beta)}
\epsilon\,\epsilon'\,(pq|rs)\,C(J_\alpha,J_\beta).
\label{eq:loop}
\end{equation}
The number of updates is
\begin{equation}
W_{\mathrm{mix}}=N_{\mathrm{det}}L_\alpha L_\beta
=N_{\mathrm{det}}\,N_\alpha(n-N_\alpha+1)\,N_\beta(n-N_\beta+1).
\label{eq:Wmix}
\end{equation}
The updates in which both strings change number
\begin{equation}
W_{\mathrm{off}}=N_{\mathrm{det}}\,N_\alpha(n-N_\alpha)\,N_\beta(n-N_\beta).
\label{eq:Woff}
\end{equation}
For $0<N_\mu<n$ the ratio $W_{\mathrm{mix}}/W_{\mathrm{off}}$ is the product of the factors $1+1/(n-N_\mu)$ for the two spins. It tends to 1 as the numbers of empty orbitals of both spins grow.

\textbf{Same-spin terms.} Row $I$ of $H^\mu$ is built from Eq.~\eqref{eq:HaHb} in a work array of length $M_\mu$. For each entry $(J',p,q,\epsilon)$ of $T_\mu(I)$, add $\epsilon k_{pq}$ at position $J'$. Then, for each entry $(J,r,s,\epsilon')$ of $T_\mu(J')$, add $\frac12\epsilon\epsilon'(pq|rs)$ at position $J$. This takes $L_\mu(L_\mu+1)$ updates per row. Two replacements reach the strings that differ from $I$ in zero, one or two orbitals, and their number is
\begin{equation}
K_\mu=1+m_\mu+\binom{N_\mu}{2}\binom{n-N_\mu}{2}.
\label{eq:K}
\end{equation}
The finished row is applied to $C$ once for each string of the other spin and is then discarded. Applying and building the rows, separately for each spin, cost respectively
\begin{equation}
W_{\mathrm{same}}=N_{\mathrm{det}}(K_\alpha+K_\beta),\qquad
W_{\mathrm{row}}=\sum_\mu M_\mu L_\mu(L_\mu+1).
\label{eq:Wsame}
\end{equation}

\textbf{Which term dominates.} Take $N_\alpha=N_\beta=N\ge2$ and drop the spin labels. Since $\binom{x}{2}\le x^2/2$ for $x\ge0$, the product of binomial coefficients in Eq.~\eqref{eq:K} is at most $m^2/4$. Also $L=m+N\ge m+2$. Hence $K\le(m+2)^2/4\le L^2/4$, and, using $L\ge2$ in the second ratio,
\begin{equation}
\frac{W_{\mathrm{same}}}{W_{\mathrm{mix}}}=\frac{2K}{L^2}\le\frac12,\qquad
\frac{W_{\mathrm{row}}}{W_{\mathrm{mix}}}=\frac{2(L+1)}{ML}\le\frac3M .
\label{eq:bound}
\end{equation}
For equal spin populations with $N\ge2$ and $M>6$, the mixed term therefore takes more updates than all the other work together.

\subsection*{Step 7: count the storage}

The tables contain $M_\alpha L_\alpha+M_\beta L_\beta$ entries. For $N_\alpha=N_\beta=N$ the two tables coincide and $M=\sqrt{N_{\mathrm{det}}}$. The identity $(n+1)^2/4-L=[(n+1)/2-N]^2\ge0$ then bounds the number of entries in the shared table:
\begin{equation}
ML\le\frac{(n+1)^2}{4}\sqrt{N_{\mathrm{det}}}.
\label{eq:store}
\end{equation}
With $P=n(n+1)/2$ unordered orbital pairs, there are $P$ distinct values $k_{pq}$ and $P(P+1)/2$ distinct two-electron integrals. Counting four numbers per table entry and one work array, the Hamiltonian is represented by
\begin{equation}
S_{\mathrm{fact}}=4ML+P+\frac{P(P+1)}{2}+M
\label{eq:Sfact}
\end{equation}
numbers. The arrays $C$ and $\sigma$ take a further $2N_{\mathrm{det}}$.

Equation~\eqref{eq:sigma} also gives the size of the matrix that this representation replaces. A determinant is coupled to $K_\alpha$ determinants with the same beta string and to $K_\beta$ with the same alpha string, itself being counted in both groups. It is coupled to a further $m_\alpha m_\beta$ in which both strings differ. The number $D$ of such positions in one row of $\mathbf H$, and their number in one triangle of this symmetric matrix including the diagonal, are
\begin{equation}
D=K_\alpha+K_\beta-1+m_\alpha m_\beta,\qquad
S_{\mathrm{expl}}=\frac{N_{\mathrm{det}}(D+1)}{2}.
\label{eq:Sexpl}
\end{equation}

\subsection*{Numerical illustration: N$_2$ in CAS(10,8)}

For the process gas N$_2$ we place four electrons in two inactive core orbitals. The remaining 10 electrons occupy $n=8$ active orbitals, formed from the $2s$ and $2p$ functions of the two atoms. We choose spin projection zero, so that $N_\alpha=N_\beta=5$, and make no use of spatial symmetry. The counts follow from these numbers, whatever the values of the integrals.

There are $M=56$ strings of each spin, so $C$ is a square matrix with $N_{\mathrm{det}}=3136$ elements. Each string has $L=20$ table entries, of which $m=15$ move an electron. A row of $H^\alpha$ or $H^\beta$ has at most $K=46$ nonzero elements.

To follow one element of $\sigma$, let $|\Psi\rangle$ be the single determinant whose two strings are both $\{1,2,3,4,5\}$. This string has address 1, so $C(1,1)=1$ and all other coefficients vanish. Choose the target strings $I_\alpha=\{1,3,4,5,6\}$ and $I_\beta=\{1,2,4,5,7\}$, whose addresses from Eq.~\eqref{eq:addr} are 5 and 9. Both strings differ from the source, so the same-spin terms contribute nothing. The alpha electron moves from orbital 2 to orbital 6 past the occupied orbitals 3, 4 and 5, which gives the sign $(-1)^3$. The beta electron moves from orbital 3 to orbital 7 past the occupied orbitals 4 and 5, which gives $(-1)^2$. One term of Eq.~\eqref{eq:loop} survives:
\begin{equation}
\sigma(5,9)=(-1)^3(-1)^2\,(62|73)\,C(1,1)=-(62|73).
\label{eq:example}
\end{equation}

For a general $C$, Eqs.~\eqref{eq:Wmix} and \eqref{eq:Wsame} give the work for one complete sigma vector:

\begin{center}
\begin{tabular}{lr}
\hline
Part & Updates\\
\hline
Mixed term, $W_{\mathrm{mix}}$ & 1.25 × 10⁶\\
Applying the same-spin rows, $W_{\mathrm{same}}$ & 288512\\
Building the same-spin rows, $W_{\mathrm{row}}$ & 47040\\
\hline
Total & 1.59 × 10⁶\\
\hline
\end{tabular}
\end{center}

The mixed term accounts for 78.9\,\% of the total. Both strings change in $W_{\mathrm{off}}=705600$ of its updates. With three empty orbitals per spin, the diagonal table entries raise this count by the factor $(4/3)^2=1.78$ to $W_{\mathrm{mix}}$.

The shared string table has $ML=1120$ entries, against the bound of 1134 from Eq.~\eqref{eq:store}. Together with the 702 distinct integrals and the work array, it represents the Hamiltonian by $S_{\mathrm{fact}}=5238$ numbers. The explicit matrix has $D=316$ coupled positions per row and $S_{\mathrm{expl}}=497056$ in one triangle. Apart from the 6272 numbers in $C$ and $\sigma$, which both representations need, the string factorisation reduces the count of stored numbers by a factor of 94.9.